\section*{Why a Kane subband has a sloping two-dimensional density of states}

\section*{Question}

I am modelling electrons in a thin III--V quantum well. My reasoning about the density of states was simple: the motion is two-dimensional, so each subband contributes the constant $m/(\pi\hbar^2)$, and the total is a staircase with flat treads. When I replace the parabolic band by the Kane relation $E(1+\alpha E)=\hbar^2k^2/2m$, the treads are no longer flat.

Is this a numerical artefact? If it is real, can I keep the flat staircase and simply use the heavier mass found at the subband edge? And does the difference matter for the Fermi level at an ordinary sheet density?

\section*{Answer}

The slope is real. Two-dimensional motion does not by itself make the density of states constant; the flat tread also needs a parabolic band. For the Kane relation the density of states rises linearly with energy. The heavier edge mass corrects the height at the start of a tread but leaves out its slope, and at the density used below that shifts the Fermi energy noticeably.

\subsection*{What two dimensions do fix}

Take a periodic square of area $A$. Allowed in-plane wavevectors form a square lattice with one point per area $(2\pi)^2/A$. Suppose the subband is isotropic, its energy increases with $k=|\mathbf k|$, and each state is doubly spin degenerate. The number of states per unit area inside a disc of radius $k$ is then
\begin{equation}
N=\frac{2}{A}\,\frac{\pi k^2}{(2\pi)^2/A}=\frac{k^2}{2\pi}.
\end{equation}
The density of states is the derivative of this number with respect to energy:
\begin{equation}
g(E)=\frac{dN}{dE}=\frac{1}{2\pi}\frac{d(k^2)}{dE}.
\label{eq:general}
\end{equation}
Dimension has supplied the power $k^2$. How $k^2$ depends on energy is a property of the band. A parabola with edge $E_n$ has $k^2=2m(E-E_n)/\hbar^2$, so
\begin{equation}
g_0=\frac{1}{2\pi}\,\frac{2m}{\hbar^2}=\frac{m}{\pi\hbar^2}.
\end{equation}
By Eq.~\eqref{eq:general}, $g$ is constant over an energy interval if and only if $k^2$ is linear in $E$ there.

\subsection*{The Kane relation in a well}

The confinement has to be treated with the same band model. Consider an $s$ band coupled to three $p$ bands by a matrix element $P$, with gap $E_g$. Spin--orbit splitting, the free-electron kinetic term and remote bands are left out; the effect of the first two on the bulk dispersion is described at the end. Energy $E$ is measured from the bulk conduction-band edge, so the $p$ bands start at $-E_g$. With constant phases absorbed into the $p$ envelopes, the equations for a well along $z$ are
\begin{align}
E\,s&=P\left(k_xX+k_yY-\frac{dZ}{dz}\right),\\
(E+E_g)X&=Pk_xs,\qquad (E+E_g)Y=Pk_ys,\\
(E+E_g)Z&=P\frac{ds}{dz}.
\end{align}
For conduction states $E>0$, so $E+E_g$ is not zero and the last three equations can be solved for $X$, $Y$ and $Z$. Inserting them in the first and multiplying by $E+E_g$ gives
\begin{equation}
E(E+E_g)s=P^2\left(k^2-\frac{d^2}{dz^2}\right)s .
\end{equation}
Let $s$ vanish at the walls $z=0$ and $z=L$. This is the limit in which the conduction edge of the barrier goes to infinity while its valence edge stays fixed. In a coupled-band model other barrier limits give other wall conditions and lower subband edges. The solutions are $s\propto\sin(n\pi z/L)$, for which $-d^2/dz^2$ gives $(n\pi/L)^2$. Dividing by $E_g$,
\begin{equation}
E\left(1+\frac{E}{E_g}\right)=\frac{P^2}{E_g}\left[k^2+\left(\frac{n\pi}{L}\right)^2\right].
\end{equation}
Near the bulk edge the left side is just $E$, so the prefactor must be $\hbar^2/2m$. This identifies
\begin{equation}
m=\frac{\hbar^2E_g}{2P^2},\qquad \alpha=\frac1{E_g},
\end{equation}
and the subbands obey
\begin{equation}
E(1+\alpha E)=\gamma_n+\frac{\hbar^2k^2}{2m},\qquad
\gamma_n=\frac{\hbar^2}{2m}\left(\frac{n\pi}{L}\right)^2.
\label{eq:kane}
\end{equation}
The subband edge is the positive root of $\alpha E_n^2+E_n-\gamma_n=0$:
\begin{equation}
E_n=\frac{\sqrt{1+4\alpha\gamma_n}-1}{2\alpha}.
\end{equation}

Now solve Eq.~\eqref{eq:kane} for $k^2$ and differentiate. The confinement term $\gamma_n$ does not depend on $E$ and drops out:
\begin{align}
k^2&=\frac{2m}{\hbar^2}\left(E+\alpha E^2-\gamma_n\right),\\
g_n(E)&=\frac{1}{2\pi}\frac{2m}{\hbar^2}(1+2\alpha E)
=g_0(1+2\alpha E),\qquad E>E_n .
\label{eq:dos}
\end{align}
Below $E_n$ the subband contributes nothing. Above it, the contribution does not depend on $n$: at a given energy all open subbands contribute equally. If $M$ subbands are open, the total is $Mg_0(1+2\alpha E)$. It is still a staircase, but its treads slope upward, and the slope $2\alpha Mg_0$ grows with each new subband.

Two limits help to read this result. For $\alpha E\ll1$ the flat parabolic value returns. In the other direction, $2\alpha g_0=1/(\pi P^2)$, so that
\begin{equation}
g_n(E)=\frac{1}{\pi P^2}\left(E+\frac{E_g}{2}\right).
\end{equation}
The density of states is proportional to the energy measured from midgap. For $E\gg E_g$ it approaches $E/(\pi P^2)$, which is what Eq.~\eqref{eq:general} gives for a linear band $E=Pk$. The Kane subband interpolates between a massive particle and a massless one.

\subsection*{Which mass belongs in the density of states?}

Write $S=1+2\alpha E$ and $S_n=1+2\alpha E_n$. Differentiating Eq.~\eqref{eq:kane} with respect to $k$ gives
\begin{equation}
S\frac{dE}{dk}=\frac{\hbar^2k}{m}.
\label{eq:velocity}
\end{equation}
The group velocity is $v=(1/\hbar)\,dE/dk=\hbar k/(mS)$. The momentum mass, defined as $\hbar k/v$, is therefore
\begin{equation}
m_p=\frac{\hbar k}{v}=m(1+2\alpha E),\qquad g_n=\frac{m_p}{\pi\hbar^2}.
\end{equation}
The familiar formula survives if its mass is the momentum mass at the energy in question. Physically, the electron is slower than a parabolic electron with the same $k$, so a given energy interval covers a wider ring of wavevectors.

The curvature mass is different. Differentiate Eq.~\eqref{eq:velocity} once more, using $dS/dk=2\alpha\,dE/dk$:
\begin{align}
2\alpha\left(\frac{dE}{dk}\right)^2+S\frac{d^2E}{dk^2}&=\frac{\hbar^2}{m},\\
\frac{d^2E}{dk^2}&=\frac{\hbar^2}{mS^3}\left(S^2-\frac{2\alpha\hbar^2k^2}{m}\right).
\end{align}
Since $S^2=1+4\alpha E(1+\alpha E)$, Eq.~\eqref{eq:kane} gives $S^2=1+4\alpha\gamma_n+2\alpha\hbar^2k^2/m$. The bracket is thus $1+4\alpha\gamma_n=S_n^2$, and
\begin{equation}
m_c=\frac{\hbar^2}{d^2E/dk^2}=m\frac{S^3}{S_n^2}.
\end{equation}
At the subband edge $S=S_n$ and the two masses agree. Above it, $m_c/m_p=(S/S_n)^2>1$, so putting the curvature mass into $m/(\pi\hbar^2)$ would overstate the density of states.

\subsection*{Why the edge mass is not enough}

Measure energy from the subband edge, $\varepsilon=E-E_n$. Subtract $E_n(1+\alpha E_n)=\gamma_n$ from Eq.~\eqref{eq:kane}:
\begin{align}
\frac{\hbar^2k^2}{2m}&=(E_n+\varepsilon)(1+\alpha E_n+\alpha\varepsilon)-E_n(1+\alpha E_n)\\
&=\varepsilon(1+2\alpha E_n)+\alpha\varepsilon^2 .
\end{align}
Division by $S_n$ restores the Kane form with new parameters:
\begin{equation}
\varepsilon(1+\alpha_n\varepsilon)=\frac{\hbar^2k^2}{2m_n},\qquad
m_n=mS_n,\qquad \alpha_n=\frac{\alpha}{S_n}.
\end{equation}
Confinement makes the edge mass heavier and the nonparabolicity parameter smaller, but not zero. Your proposed repair keeps $m_n$ and discards $\alpha_n$. It is accurate only while $2\alpha_n\varepsilon\ll1$.

\subsection*{A worked well}

Take round model parameters: $m=0.04\,m_0$, where $m_0$ is the free-electron mass, $E_g=0.5$ eV and $L=10$ nm. They do not describe a particular compound. They imply $2m_0P^2/\hbar^2=12.5$ eV, well below the values above 20 eV quoted for InAs or GaAs, so $\alpha$ is larger than in a real III--V of this mass. Then $\alpha=2\ \mathrm{eV}^{-1}$ and $\hbar^2/2m=0.9525\ \mathrm{eV\,nm^2}$. The parabolic density of states is
\begin{equation}
g_0=\frac{1}{2\pi(0.9525)}\ \mathrm{eV^{-1}\,nm^{-2}}
=1.671\times10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}.
\end{equation}
The first confinement term is $\gamma_1=0.0940$ eV, so
\begin{equation}
E_1=\frac{\sqrt{1+8(0.0940)}-1}{4}\ \mathrm{eV}=0.0809\ \mathrm{eV}.
\end{equation}
In the same way $\gamma_2=0.3760$ eV gives $E_2=0.2505$ eV.

In units of $10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}$, the first tread begins at $1.671\times1.3237=2.212$ and ends at $3.345$. It rises by a factor of 1.51 before the second subband opens. There the total doubles to $6.691$, because both subbands contribute equally.

To answer the question about an artefact, the band equations of the well were diagonalized on a grid, and the allowed wavevectors in a large periodic box were counted in energy windows. In the same units:

\begin{center}
\begin{tabular}{ccc}
$E$ (eV) & counted & $Mg_0(1+2\alpha E)$\\
0.12 & 2.474 & 2.473\\
0.20 & 3.006 & 3.008\\
0.30 & 7.354 & 7.352\\
0.36 & 8.155 & 8.154
\end{tabular}
\end{center}

A single parabolic band counted in the same box gives 1.670 at 0.12 eV and 1.671 at 0.36 eV. The Kane counts at 0.30 and 0.36 eV include two subbands, which accounts for the step. The rise within each tread comes from the dispersion, since the box and the dimension are the same.

\subsection*{What happens to the Fermi level}

At zero temperature with one occupied subband, integrate $g_0(S_1+2\alpha\varepsilon)$ from the edge to the Fermi energy $\varepsilon_F$, measured from $E_1$:
\begin{equation}
n_s=g_0\left(S_1\varepsilon_F+\alpha\varepsilon_F^2\right),\qquad
\varepsilon_F=\frac{\sqrt{S_1^2+4\alpha n_s/g_0}-S_1}{2\alpha}.
\label{eq:fill}
\end{equation}
For $n_s=3\times10^{12}\ \mathrm{cm^{-2}}$ one has $n_s/g_0=0.1795$ eV, and therefore
\begin{equation}
\varepsilon_F=\frac{\sqrt{1.3237^2+8(0.1795)}-1.3237}{4}\ \mathrm{eV}=0.1155\ \mathrm{eV}.
\end{equation}
The two flat alternatives are
\begin{equation}
\frac{n_s}{g_0}=0.1795\ \mathrm{eV},\qquad
\frac{n_s}{g_0S_1}=0.1356\ \mathrm{eV}.
\end{equation}
Relative to the Kane value, the first is too large by 55\% and the second by 17\%. The edge mass removes much of the error, but not all of it. The percentages depend on the parameters: for $m=0.041\,m_0$ and $E_g=0.8$ eV in the same hard-wall well they are 37\% and 13\%.

If the Kane subband edges are kept, the first alternative also contradicts itself at this density. The second subband lies $0.2505-0.0809=0.1696$ eV above the first. A filling of 0.1795 eV would pass that edge, which contradicts the assumption of one occupied subband. The Kane Fermi level, $E_F=0.1964$ eV from the bulk edge, stays below $E_2$.

At this level the momentum mass is $0.0714\,m_0$ and the curvature mass is $0.1300\,m_0$. Using the latter would overstate $g(E_F)$ by a factor of 1.82.

\subsection*{Finite temperature}

Let $\mu$ be the chemical potential and $\eta_n=(\mu-E_n)/k_BT$. Substituting $E=E_n+k_BTx$ in the integral of $g_n$ times the Fermi function gives
\begin{equation}
n_s=g_0k_BT\sum_n\left[S_n\ln(1+e^{\eta_n})+2\alpha k_BT\,F_1(\eta_n)\right],
\label{eq:thermal}
\end{equation}
with
\begin{equation}
F_1(\eta)=\int_0^\infty\frac{x\,dx}{1+e^{x-\eta}}.
\end{equation}
The logarithm arises because $-\ln(1+e^{\eta-x})$ is an antiderivative of $1/(1+e^{x-\eta})$. The $F_1$ term comes from the slope and is absent for a flat tread.

At 300 K, $k_BT=0.02585$ eV and the same density requires $\mu=0.1908$ eV, which is 5.6 meV below the zero-temperature Fermi level. The second subband holds 2.9\% of the electrons.

The size of this shift can be traced. Integration by parts gives $dF_1/d\eta=\ln(1+e^\eta)$. Hence $F_1(\eta)+F_1(-\eta)$ has derivative $\ln(1+e^\eta)-\ln(1+e^{-\eta})=\eta$. Its value at $\eta=0$ is $2F_1(0)=2(1-1/4+1/9-\dots)=\pi^2/6$, so
\begin{equation}
F_1(\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6}-F_1(-\eta).
\end{equation}
Here $\eta_1\simeq4.25$, and terms of order $e^{-\eta_1}\simeq0.014$ may be dropped in an estimate. Compared with Eq.~\eqref{eq:fill}, the first subband then holds an extra density $g_0\alpha\pi^2(k_BT)^2/3$ at fixed $\mu$, and the second holds $n_2$. To keep $n_s$ fixed, $\mu$ must fall by about
\begin{equation}
\delta\mu\simeq\frac{g_0\alpha\pi^2(k_BT)^2/3+n_2}{g(E_F)}
\simeq(2.5+2.9)\ \mathrm{meV},
\end{equation}
where $g(E_F)=2.984\times10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}$. The sloping tread and the second subband thus contribute comparable parts, and their sum is close to the full shift.

\subsection*{When the rise is not linear}

The linear law belongs to the Kane form, not to every nonparabolic band. One approximation expands Eq.~\eqref{eq:kane} to second order in $\gamma=\gamma_n+\hbar^2k^2/2m$, giving $E\simeq\gamma-\alpha\gamma^2$. On its rising branch, $dE/d\gamma=1-2\alpha\gamma$ and $(1-2\alpha\gamma)^2=1-4\alpha E$. Equation~\eqref{eq:general} then yields
\begin{equation}
g=\frac{g_0}{\sqrt{1-4\alpha E}}=g_0(1+2\alpha E+\dots).
\end{equation}
It agrees with the Kane result to first order, but diverges at $E=1/(4\alpha)$. For the present parameters that is 0.125 eV, below the Fermi level found above. The divergence comes from the truncated expansion and is absent from the Kane band.

Spin--orbit splitting $\Delta$ also bends the line. Take the bulk band with $\mathbf k$ restricted to the plane, and quantize angular momentum along $\mathbf k$. The $s$ state then couples only to the light-hole and split-off states, with strengths $\sqrt{2/3}\,Pk$ and $\sqrt{1/3}\,Pk$. Eliminating those states gives
\begin{equation}
E=P^2k^2\left[\frac{2/3}{E+E_g}+\frac{1/3}{E+E_g+\Delta}\right].
\end{equation}
Putting the bracket over a common denominator and solving for $k^2$,
\begin{equation}
P^2k^2=E\,R(E),\qquad
R(E)=\frac{(E+E_g)(E+E_g+\Delta)}{E+E_g+2\Delta/3}.
\end{equation}
Thus $g\propto R+ER'$, which is $R(0)+2ER'(0)$ to first order in $E$. The initial slope is again $2\alpha$ relative to the edge value, now with
\begin{equation}
\alpha=\frac{R'(0)}{R(0)}=\frac1{E_g}+\frac1{E_g+\Delta}-\frac1{E_g+2\Delta/3}.
\end{equation}
If $\Delta=0$, then $R=E+E_g$; if $\Delta\to\infty$, then $R\to\tfrac32(E+E_g)$. Both cases restore the linear law with $\alpha=1/E_g$. For $\Delta=0.4$ eV, $\alpha=1.81\ \mathrm{eV^{-1}}$. At $E=0.3$ eV diagonalization gives $g(E)/g(0)=2.060$, against 2.084 from the straight line, a departure of $-1.1\%$ relative to the line. This figure refers to the bulk dispersion, not to a well with spin--orbit coupling.

The free-electron kinetic term bends the line too. Without spin--orbit splitting, adding $t=\hbar^2k^2/2m_0$ to each band energy gives the bulk relation $(E-t)(E+E_g-t)=P^2k^2$. If $P$ is reduced so that the edge mass stays at $0.04\,m_0$, then at $E=0.1964$ eV this relation gives $g=1.69\,g_0$ instead of $1.79\,g_0$, about 5\% less.

Other features need their own treatment. Penetration into finite barriers changes how $k^2$ depends on $E$, so the linear law is no longer exact, and it lowers the subband edges. Take the well above with barrier offsets of 0.5 eV in the conduction band and 0.3 eV in the valence band, and the same $P$. The first tread near its upper end stays within about 1\% of $g_0(1+2\alpha E)$, but the edges fall to $E_1=0.049$ eV and $E_2=0.169$ eV. The second subband then opens at $2.8\times10^{12}\ \mathrm{cm^{-2}}$, below the density used above. Disorder smooths the steps, and a self-consistent potential changes the subbands as they fill. For an anisotropic subband, replace the disc area $\pi k^2$ by the area $A_k(E)$ enclosed by the energy contour, which gives $g=(1/2\pi^2)\,dA_k/dE$.

For your model, then, keep the sloping treads. At zero temperature fill them with Eq.~\eqref{eq:fill} as long as only the first subband is occupied, which in this hard-wall well means up to about $4.7\times10^{12}\ \mathrm{cm^{-2}}$. With finite barriers the limit is lower, and the edges $E_n$ must be computed for the actual offsets. At finite temperature use Eq.~\eqref{eq:thermal}. The remaining values for this well are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
band-edge mass: 0.040 m0
gap: 0.50 eV
alpha: 2.00 1/eV
well width: 10.0 nm
sheet density: 3.00e+12 cm^-2
hbar^2/2m: 0.9525 eV nm^2
coupling P: 0.6901 eV nm
gamma_1: 0.0940 eV
edge E_1: 0.0809 eV
gamma_2: 0.3760 eV
edge E_2: 0.2505 eV
gamma_3: 0.8461 eV
edge E_3: 0.4468 eV
densities of states in 1e13 eV^-1 cm^-2:
  parabolic g0: 1.671
  first tread, start: 2.212
  first tread, end: 3.345
  just above E_2: 6.691
rise along first tread: factor 1.513
E (eV), counted, formula (1e13 eV^-1 cm^-2):
  0.12  2.474  2.473
  0.16  2.741  2.740
  0.20  3.006  3.008
  0.30  7.354  7.352
  0.36  8.155  8.154
parabolic band counted at 0.12 and 0.36 eV:
  1.670  1.671 (1e13 eV^-1 cm^-2)
1 + 2 alpha E_1: 1.3237
edge mass m_1: 0.0529 m0
edge alpha_1: 1.5110 1/eV
n_s/g0: 0.1795 eV
Fermi energy above E_1, Kane: 115.5 meV
  with constant g0: 179.5 meV
  with constant edge value: 135.6 meV
Fermi level from bulk edge: 0.1964 eV
density counted below it: 3.000e+12 cm^-2
Fermi wavevector: 0.4342 1/nm
g at Fermi level: 2.984 1e13 eV^-1 cm^-2
momentum mass, formula: 0.0714 m0
momentum mass, numerical: 0.0714 m0
curvature mass, formula: 0.1300 m0
curvature mass, numerical: 0.1300 m0
temperature: 300 K, kT: 25.85 meV
chemical potential from bulk edge: 0.1908 eV
share of second subband: 2.87 %
neglected third-subband share: 0.0021 %
spin-orbit splitting: 0.40 eV
alpha with splitting: 1.8068 1/eV
g(0.3 eV)/g(0), diagonalized: 2.0604
g(0.3 eV)/g(0), linear law: 2.0841
departure from linear law: -1.13 %
\end{verbatim}
